# Hydrogen chloride pressure that reverses rutile growth from TiCl4 and water

## Problem

Titanium tetrachloride and water deposit titanium dioxide by exchanging chlorine for oxygen:

$$
\mathrm{TiCl_4(g)+2H_2O(g)\rightleftharpoons TiO_2(rutile)+4HCl(g)}.
$$

The reaction values at $T_0=298.15$ K, per TiO$_2$ unit formed, are $\Delta H_0=-0.69$ eV and $\Delta S_0=0.70$ meV/K. They are rough values rounded from known thermochemistry, with a standard pressure $p^\circ=1$ bar for each gas. Both reactants are held at 0.001 bar (1 mbar).

1. Derive the condition at which net growth turns into net etching.
2. Find the HCl pressure that reverses growth at 600 K, treating $\Delta H_0$ and $\Delta S_0$ as constant.
3. Find how this pressure depends on temperature and on the reactant pressures.
4. Show which way a closed mixture moves on either side of the boundary.
5. Estimate the errors due to heat capacities, uncertain data, small grains and non-ideal HCl.

Take the gases as ideal and the oxide as a pure bulk solid, except where part 5 relaxes this. The algebra uses atomic units, with $\hbar=1$ and $k_B$ kept so that temperature can be given in kelvin. In the numbers $k_B=0.086173$ meV/K.

## Solution

### 1. The reversal condition

The chemical potential of an ideal gas follows from $d\mu=v\,dp$ at fixed temperature, where $v=k_BT/p$ is the volume per molecule. Integration from $p^\circ$ to $p_i$ gives

$$
\mu_i=\mu_i^\circ(T)+k_BT\ln\frac{p_i}{p^\circ}.
$$

The pure solid has no such logarithm. Its own pressure dependence is neglected because its volume per unit is far smaller than that of a gas molecule.

Let the reaction advance by one unit. One TiCl$_4$ and two H$_2$O disappear, while one TiO$_2$ and four HCl appear. The free-energy change is

$$
\Delta G=\mu_{\rm TiO_2}+4\mu_{\rm HCl}-\mu_{\rm TiCl_4}-2\mu_{\rm H_2O}.
$$

Write $p_H$, $p_T$ and $p_W$ for the pressures of HCl, TiCl$_4$ and water. Collecting the standard terms into $\Delta G^\circ$ and the logarithms into one quotient gives

$$
\Delta G=\Delta G^\circ+k_BT\ln Q,\qquad
Q=\frac{(p_H/p^\circ)^4}{(p_T/p^\circ)(p_W/p^\circ)^2}.
$$

At fixed temperature and pressure a spontaneous change lowers the Gibbs energy. Growth is therefore favoured when $\Delta G<0$ and etching when $\Delta G>0$. The boundary is $\Delta G=0$, or

$$
Q=K,\qquad K=e^{-\Delta G^\circ/k_BT}.
$$

Solving for the HCl pressure gives

$$
p_H^*=p^\circ\left[K\frac{p_T}{p^\circ}\left(\frac{p_W}{p^\circ}\right)^2\right]^{1/4}.
$$

The fourth root comes from the four HCl molecules released per oxide unit. This is a thermodynamic boundary. It contains no reaction barrier, so it gives neither a growth rate nor an etch rate.

### 2. The pressure at 600 K

Let $\Delta C_p$ be the heat capacity of the products minus that of the reactants. Then

$$
\Delta H(T)=\Delta H_0+\int_{T_0}^{T}\Delta C_p\,dT',\qquad
\Delta S(T)=\Delta S_0+\int_{T_0}^{T}\frac{\Delta C_p}{T'}\,dT'.
$$

Inserting both into $\Delta G^\circ=\Delta H-T\Delta S$ gives

$$
\Delta G^\circ(T)=\Delta H_0-T\Delta S_0+
\int_{T_0}^{T}\Delta C_p(T')\left(1-\frac{T}{T'}\right)dT'.
$$

Constant data mean that the integral is dropped. Since $d\Delta G^\circ/dT=-\Delta S$, the remaining straight line is the tangent to the true curve at $T_0$. At 600 K,

$$
\Delta G^\circ=-0.69-600(0.00070)=-1.11\ \text{eV}.
$$

With $k_BT=0.05170$ eV,

$$
\ln K=\frac{1.11}{0.05170}=21.47,\qquad K=2.11\times10^9.
$$

The reactants contribute $(10^{-3})(10^{-3})^2=10^{-9}$, so

$$
\left(\frac{p_H^*}{p^\circ}\right)^4=(2.11\times10^9)(10^{-9})=2.11.
$$

Taking the fourth root,

$$
p_H^*=1.2\ \text{bar}\approx 900\ \text{Torr}.
$$

The large $K$ is almost offset by the cube of the small reactant pressures, which is why the answer lies near one bar.

### 3. Temperature and reactant pressures

The logarithm of the reversal pressure is

$$
\ln\frac{p_H^*}{p^\circ}=\frac14\left[
-\frac{\Delta H_0}{k_BT}+\frac{\Delta S_0}{k_B}
+\ln\frac{p_T}{p^\circ}+2\ln\frac{p_W}{p^\circ}\right].
$$

At fixed temperature, $p_H^*$ thus varies as $p_T^{1/4}p_W^{1/2}$. Doubling the water pressure raises it by $\sqrt2$, and doubling the TiCl$_4$ pressure by $2^{1/4}$, with the other reactant held fixed.

At fixed reactant pressures, differentiation with respect to temperature gives

$$
\frac{d\ln p_H^*}{dT}=\frac{\Delta H_0}{4k_BT^2}.
$$

At 600 K this is $-0.0056$ K$^{-1}$, a fall of about 0.6 percent per kelvin. The same constant data give 2.35 bar at 500 K and 0.75 bar at 700 K.

Heating makes $\Delta G^\circ$ more negative, from $-0.90$ eV at 298.15 K to $-1.11$ eV at 600 K, because $\Delta S_0$ is positive. Yet $K$ falls from $1.6\times10^{15}$ to $2.1\times10^9$. The equilibrium constant depends on $\Delta G^\circ/T=\Delta H_0/T-\Delta S_0$, and the negative $\Delta H_0$ makes this ratio less negative as $T$ rises. The sign of $\Delta H_0$ therefore decides how the boundary moves.

The limit of dry HCl is also instructive. As $p_W\to0$ at fixed $p_T$, $p_H^*\to0$, so HCl starts to etch the oxide however low its pressure. In a closed volume the products then build up and stop the reaction. If neither TiCl$_4$ nor water was present at first, etching produces them at pressures $y$ and $2y$. Equilibrium requires

$$
\frac{y}{p^\circ}\left(\frac{2y}{p^\circ}\right)^2
=\frac{(p_H/p^\circ)^4}{K},
\qquad
y=p^\circ\left[\frac{(p_H/p^\circ)^4}{4K}\right]^{1/3}.
$$

For a final HCl pressure of 1.205 bar at 600 K, the bracket is $10^{-9}/4$ and $y=6.3\times10^{-4}$ bar. Dry HCl near one bar thus stops etching once less than 1 mbar of TiCl$_4$ has formed. A flow that removes the products lets etching continue.

### 4. Direction of change in a closed box

Keep $T$ and the gas volume $V$ fixed, and neglect the volume of the solid. Let $x$ be the pressure of TiCl$_4$ consumed, so positive $x$ means growth. The pressures become

$$
p_T-x,\qquad p_W-2x,\qquad p_H+4x.
$$

A pressure change $dx$ corresponds to $V\,dx/k_BT$ reaction units. At fixed $T$ and $V$ the Helmholtz energy $A$ changes by $\sum_i\mu_i\,dN_i$, hence

$$
\frac{dA}{dx}=\frac{V}{k_BT}\Delta G(x).
$$

Differentiating the logarithms in $\Delta G$ once more gives

$$
\frac{d^2A}{dx^2}=V\left[
\frac{16}{p_H+4x}+\frac{1}{p_T-x}+\frac{4}{p_W-2x}\right]>0.
$$

The free energy is convex and has a single minimum, where $\Delta G=0$. The box moves towards positive $x$ if $\Delta G$ is initially negative, and towards negative $x$ if it is positive, provided that enough oxide is present to etch.

Start with both reactants at 0.001 bar and HCl at half the reversal pressure. Numerical minimisation of $A$ gives $x=3.45\times10^{-4}$ bar, which is growth. The final reactant pressures are $6.55\times10^{-4}$ bar of TiCl$_4$ and $3.10\times10^{-4}$ bar of water. With HCl at $0.602+0.001=0.604$ bar (unrounded terms added), the quotient is

$$
Q=\frac{0.604^4}{(6.55\times10^{-4})(3.10\times10^{-4})^2}
\approx2.1\times10^9,
$$

which equals $K$ to the digits shown. Starting instead at twice the reversal pressure gives $x=-9.34\times10^{-4}$ bar, which is etching. The gas then gains TiCl$_4$ and water until $Q$ has fallen to $K$.

### 5. What the constant-data model leaves out

**Heat capacities.** Treat each gas molecule as a rigid rotor with harmonic vibrations. Translation gives $\tfrac32k_B$ to the heat capacity, and the expansion work at constant pressure adds $k_B$. Rotation adds $k_B$ for linear HCl and $\tfrac32k_B$ for the other two molecules. The rigid parts are therefore $\tfrac72k_B$ for HCl and $4k_B$ for TiCl$_4$ and water. In the reaction they combine to

$$
4\left(\tfrac72\right)k_B-4k_B-2(4k_B)=2k_B=0.172\ \text{meV/K}.
$$

A vibration of energy $\varepsilon$ has mean thermal energy $\varepsilon/(e^u-1)$, with $u=\varepsilon/k_BT$. Its temperature derivative is

$$
c(u)=k_B\frac{u^2e^u}{(e^u-1)^2}.
$$

The rough mode energies, in eV, are 0.45, 0.20 and 0.47 for water, 0.36 for HCl, and 0.048, 0.014 (twice), 0.062 (three times) and 0.017 (three times) for TiCl$_4$.

The solid has nine vibrations per TiO$_2$ unit. The Debye model gives them the normalised distribution $3u^2/x_D^3$ for $0<u<x_D$, where $x_D=\Theta/T$ and $\Theta$ is the Debye temperature. One oscillator has entropy $k_B[u/(e^u-1)-\ln(1-e^{-u})]$. Define

$$
D(x_D)=\frac{3}{x_D^3}\int_0^{x_D}\frac{u^3}{e^u-1}\,du.
$$

The first entropy term averages to $D$. Integrating the second by parts gives $-\ln(1-e^{-x_D})+D/3$. Nine modes thus have

$$
S_{\rm solid}=3k_B\left[4D(x_D)-3\ln(1-e^{-x_D})\right].
$$

To fix $\Theta$, the gas entropies are needed. For a molecule of mass $m$ at pressure $p^\circ$, the translational and rotational partition functions (the first per molecule of gas) are

$$
q_t=\left(\frac{mk_BT}{2\pi}\right)^{3/2}\frac{k_BT}{p^\circ},\qquad
q_r=\frac{2Ik_BT}{\sigma}\ \text{(linear)},\qquad
q_r=\frac{\sqrt{\pi\prod_{j=1}^{3}2I_jk_BT}}{\sigma}\ \text{(nonlinear)}.
$$

Here $I$ and $I_j$ are moments of inertia, and $\sigma$ counts the equivalent orientations: 1 for HCl, 2 for water and 12 for TiCl$_4$. The chemical potential of the rigid molecule is $-k_BT\ln(q_tq_r)$ and its enthalpy is $ak_BT$, with $a=\tfrac72$ for HCl and $a=4$ for the others. Since the entropy is $(\text{enthalpy}-\mu)/T$, the rigid part is $k_B[\ln(q_tq_r)+a]$, to which each vibration adds the oscillator entropy given above. The model geometry is an input, with bond lengths set to 0.96 angstrom (OH), 1.27 angstrom (HCl) and 2.17 angstrom (TiCl), a water angle set to 104.5 degrees and a tetrahedral TiCl$_4$. It gives 3.662 meV/K for TiCl$_4$, 1.956 meV/K for water and 1.935 meV/K for HCl at $T_0$. The gas part of the reaction entropy is

$$
4(1.935)-3.662-2(1.956)=0.166\ \text{meV/K}.
$$

Adding a rough rutile entropy of 0.52 meV/K gives 0.686 meV/K, close to the input of 0.70 meV/K. Using the lower value would reduce $p_H^*$ by about 4 percent. Standard tables themselves give $\Delta S_0$ between about 0.68 and 0.70 meV/K, and 0.677 meV/K would reduce $p_H^*$ by about 6 percent.

For the heat-capacity estimate, $\Theta$ is chosen so that the model reproduces the input $\Delta S_0$. The solid must then supply $0.700-0.166=0.534$ meV/K, which gives $\Theta=630$ K. This is an effective parameter, not a measured Debye temperature. The model now shares both 298 K inputs with the constant-data calculation, so any difference at 600 K comes from heat capacities.

The resulting $\Delta C_p$ is 0.150 meV/K at 298.15 K and 0.125 meV/K at 600 K. These values lie 13 and 27 percent below the rigid value $2k_B$. The difference is no larger because the nine vibrations of TiCl$_4$ are replaced by nine vibrations of the solid, whose heat capacities nearly cancel. At 600 K the 0.20 eV mode of water has $u=3.87$ and $c=0.33k_B$. Two water molecules therefore take about 0.056 meV/K from the rigid value, and the other vibrations return a smaller amount. At 298.15 K the near cancellation is a property of the model: the Debye solid fitted to the entropy has a heat capacity of 0.627 meV/K there, against about 0.57 meV/K tabulated for rutile. Tabulated heat capacities give $\Delta C_p$ of about 0.095 meV/K at 298.15 K, rising to about 0.12 meV/K at 600 K, so the model agrees at 600 K but is too high at room temperature.

If $\Delta C_p$ were constant, the integral in part 2 would be

$$
\Delta C_p\left[T-T_0-T\ln(T/T_0)\right]
=-(118\ \text{K})\,\Delta C_p.
$$

The two end values of $\Delta C_p$ give $-0.018$ and $-0.015$ eV. Integration of the full curve gives $-0.0173$ eV. The reversal pressure is multiplied by

$$
\exp\left(\frac{0.0173}{4(0.05170)}\right)=1.09,
$$

and becomes 1.31 bar. The shift depends somewhat on the assumed vibrational spectrum of the solid. Replacing the Debye distribution by a continuous uniform band between 0.012 and 0.077 eV, still with nine modes in total, which gives nearly the same entropy at 298.15 K, changes the shift to $-0.0145$ eV and the factor to 1.07. Wider bands with the same entropy give less: 1.06 for 0.007 to 0.09 eV and 1.05 for 0.004 to 0.10 eV. Tabulated heat capacities give a shift of $-0.012$ to $-0.013$ eV, a factor of 1.06 to 1.07 and about 1.28 bar. The correction is therefore an increase of roughly 5 to 9 percent, with the Debye value at the upper end. Anharmonic vibrations and the thermal expansion of the solid remain outside the harmonic model estimates.

**Uncertain enthalpy.** An error $\delta$ in $\Delta G^\circ$ multiplies $p_H^*$ by $e^{-\delta/4k_BT}$. An allowance of 0.03 eV either way in $\Delta H_0$ gives 1.04 to 1.39 bar. This shows sensitivity and is not a statistical error bar. A different TiO$_2$ polymorph would need its own enthalpy and entropy.

**Small grains.** A sphere of radius $r$ contains $N=4\pi r^3/(3\Omega)$ units, where $\Omega$ is the volume per TiO$_2$ unit. If its surface energy $\gamma$ is isotropic and independent of size, the surface contributes $E=4\pi r^2\gamma$. The cost of one more unit is

$$
\frac{dE}{dN}=\frac{dE/dr}{dN/dr}
=\frac{8\pi r\gamma}{4\pi r^2/\Omega}=\frac{2\gamma\Omega}{r}.
$$

For $r=5$ nm, and rough values $\gamma=6$ eV/nm$^2$ and $\Omega=0.031$ nm$^3$, the cost is

$$
\frac{2(6)(0.031)}{5}=0.074\ \text{eV}.
$$

This raises $\Delta G^\circ$ for growth and lowers the reversal pressure to 0.84 bar. Such a grain is therefore etched at an HCl pressure at which a flat bulk surface would still grow. A flat film whose area stays constant has no such shift. For a grain the shift is proportional to $\gamma$, which varies with the exposed crystal faces and with adsorbed water or chlorine. The value 6 eV/nm$^2$ is about 1 J/m$^2$, while calorimetric values for rutile nanoparticles are nearer 2 J/m$^2$. Doubling $\gamma$ to 12 eV/nm$^2$ would lower the reversal pressure to about 0.59 bar, so the value of 0.84 bar is only an example.

**Non-ideal HCl.** For a real gas, write $\mu=\mu^\circ+k_BT\ln(\phi p/p^\circ)$ and $v=Zk_BT/p$. Subtracting the ideal part from $d\mu=v\,dp$ gives $d\ln\phi=(Z-1)\,dp/p$. To first order in pressure, $Z=1+Bp/k_BT$, where $B$ is the second virial coefficient, and so $\ln\phi=Bp/k_BT$. A rough $B=-0.06$ nm$^3$ per molecule gives $\ln\phi=-8.7\times10^{-4}$. The reversal condition now fixes $\phi p_H$, so the pressure rises by about 0.09 percent. Corresponding-states estimates at 600 K give $B$ nearer $-0.03$ nm$^3$ and a rise of about 0.05 percent; the effect is negligible either way. Interactions of HCl with the dilute reactants are left out.

Of the effects estimated here, the grain shift is the largest for the chosen radius. For a flat rutile film, the enthalpy allowance matters most, followed by the heat capacities and the spread in $\Delta S_0$, which are of similar size. Constant data therefore place the boundary near one bar, but the second digit of 1.2 bar is already uncertain.

### Comparison with a deposition reactor

Atomic layer deposition admits the two reactants in separate pulses. As an example, take a reactor at 600 K with a total pressure of a few millibar, so that HCl cannot come near 1.2 bar. If HCl is at 0.002 bar and both reactants are still at 0.001 bar, then $Q=0.016$ and

$$
\Delta G=-1.110+0.05170\ln(0.016)=-1.32\ \text{eV}.
$$

Bulk growth is then strongly favoured. The assumption that a real process breaks is that both reactants are present together, because the pulses are separated by purges. Suppose that during a TiCl$_4$ pulse the water pressure has dropped by a factor of $10^6$, to $10^{-9}$ bar, with TiCl$_4$ still at 0.001 bar. The square-root law lowers $p_H^*$ by $10^3$, to about 0.0012 bar. The same 0.002 bar of HCl would then lie on the etching side of the bulk boundary. Etching releases water, however, and in a closed gas it would stop once the water pressure had risen to about $2.8\times10^{-9}$ bar. Sustained etching needs a flow that carries the products away.

Whether oxide is actually removed in such a pulse depends on reaction barriers, hydroxyl coverage and adsorbed chlorine, none of which enters the bulk calculation. Films grown this way near 600 K are also commonly anatase rather than rutile. Anatase lies roughly 0.02 to 0.065 eV per unit higher, depending on the data source, which lowers the reversal pressures given here by about 9 to 27 percent. The result of 1.2 bar applies to a gas in which TiCl$_4$ and water are both held at 1 mbar. The numerical output below lists the inputs and results in more detail.

## Computed results

```
Reference temperature: 298.15 K
Use temperature: 600 K
Reaction enthalpy, rough input: -0.69 eV
Reaction entropy, rough input: 0.70 meV/K
TiCl4 pressure: 0.001 bar
Water pressure: 0.001 bar
Boltzmann constant: 0.086173 meV/K
kB T at 600 K: 0.05170 eV
Standard reaction energy at 298.15 K: -0.8987 eV
Standard reaction energy at 600 K: -1.1100 eV
ln K at 600 K: 21.468 (no unit)
K at 298.15 K: 1.553e+15 (no unit)
K at 600 K: 2.107e+09 (no unit)
Fourth power of reversal pressure: 2.107 bar^4
HCl reversal pressure: 1.205 bar
HCl reversal pressure converted: 904 Torr
Reversal pressure at 500 K: 2.348 bar
Reversal pressure at 700 K: 0.748 bar
Slope d ln(p_rev)/dT at 600 K: -0.00556 1/K
Box extent from half p_rev: 3.449e-04 bar
Box extent from twice p_rev: -9.338e-04 bar
Reactor HCl pressure: 0.002 bar
Reaction quotient in reactor: 0.0160 (no unit)
Reaction energy in reactor: -1.324 eV
Bond lengths OH, HCl, TiCl: 0.96, 1.27, 2.17 angstrom
Water modes: [0.45, 0.2, 0.47] eV
HCl mode: [0.36] eV
TiCl4 modes: [0.048, 0.014, 0.014, 0.062, 0.062, 0.062, 0.017, 0.017, 0.017] eV
TiCl4 entropy at 298.15 K: 3.662 meV/K
Water entropy at 298.15 K: 1.956 meV/K
HCl entropy at 298.15 K: 1.935 meV/K
Gas part of reaction entropy: 0.166 meV/K
Rutile entropy, rough input: 0.52 meV/K
Reaction entropy from check: 0.686 meV/K
Effective Debye temperature: 630 K
Reaction heat capacity at 298.15 K: 0.150 meV/K
Reaction heat capacity at 600 K: 0.125 meV/K
Heat-capacity shift of reaction energy: -0.0173 eV
Reversal pressure with heat capacities: 1.310 bar
Enthalpy allowance: 0.03 eV
Reversal pressure, enthalpy raised: 1.042 bar
Reversal pressure, enthalpy lowered: 1.393 bar
Surface energy, rough: 6.0 eV/nm^2
Volume per TiO2 unit, rough: 0.031 nm^3
Grain radius: 5.0 nm
Grain energy shift: 0.0744 eV
Reversal pressure for grain: 0.841 bar
HCl virial coefficient, rough: -0.06 nm^3
Log fugacity coefficient: -8.73e-04 (no unit)
Reversal pressure with nonideal HCl: 1.2058 bar
```
